# Does heat-induced p-type conversion of germanium prove vacancy acceptors?: verification in Python

```python
# Result under test: heating-induced n-to-p conversion of germanium shows only
# that the total acceptor charge exceeds the donor charge remaining after the
# treatment. Substitutional copper can supply that acceptor charge, and
# a different native acceptor can give the same room-temperature hole density.
# Symbols: mu = Fermi level above the valence edge (eV); n, p = electron and
# hole densities (cm^-3); ND = donor density; q = mean number of electrons
# accepted per defect; r = substitutional/interstitial copper ratio.
# Material parameters are rough typical values; the native levels are chosen.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfcinv, gammaln

KB = const.k / const.e
GAP, NC300, NV300 = 0.66, 1.0e19, 5.0e18
ND, N_CU = 1.0e15, 2.0e15
CU = (0.04, 0.33, GAP - 0.26)
NATIVE = (0.10, 0.30)
MOB_E, MOB_H = 3900.0, 1900.0
T_ROOM, T_COLD, T_HEAT = 300.0, 77.0, 973.0
THICK, HEAT_TIME = 0.05, 600.0
D_INT, RATIO = 1.0e-4, 9.0
D_SELF, CORR = 2.0e-15, 0.5
LATTICE = 0.566e-7


def microstates(levels):
    # Four bound-hole orbitals; no more holes bind than there are levels.
    m = len(levels)
    charges = [m - sum(s) for s in itertools.product((0, 1), repeat=4)
               if sum(s) <= m]
    j = np.array(charges)
    energy = np.array([sum(levels[:c]) for c in charges])
    return j, energy


def moments_enumerated(mu, T, levels):
    j, energy = microstates(levels)
    a = (j * mu - energy) / (KB * T)
    weight = np.exp(a - a.max())
    weight /= weight.sum()
    mean = float(weight @ j)
    return mean, float(weight @ (j - mean) ** 2)


def charge_formula(mu, T, levels, weights=None):
    m = len(levels)
    if weights is None:
        weights = [math.comb(4, m - j) for j in range(m + 1)]
    terms = [weights[j] * math.exp((j * mu - sum(levels[:j])) / (KB * T))
             for j in range(m + 1)]
    return sum(j * term for j, term in enumerate(terms)) / sum(terms)


def carriers(mu, T):
    scale = (T / 300.0) ** 1.5
    n = NC300 * scale * math.exp((mu - GAP) / (KB * T))
    p = NV300 * scale * math.exp(-mu / (KB * T))
    return n, p


def solve(T, donors, acceptors):
    def imbalance(mu):
        n, p = carriers(mu, T)
        bound = sum(N * moments_enumerated(mu, T, lev)[0]
                    for N, lev in acceptors)
        return n - p + bound - donors
    mu = brentq(imbalance, -0.2, GAP + 0.2, xtol=1e-14)
    n, p = carriers(mu, T)
    return mu, n, p


def hall_drude(n, p):
    # Solve the steady drift equations in a weak field; result in cm^3/C.
    B = 1.0e-3
    sigma = np.zeros((2, 2))
    for sign, density, mobility in ((-1, n, MOB_E), (1, p, MOB_H)):
        sm = sign * mobility * 1e-4
        drift = np.linalg.solve(np.array([[1, -sm * B], [sm * B, 1]]),
                                sm * np.eye(2))
        sigma += sign * const.e * density * 1e6 * drift
    return np.linalg.inv(sigma)[1, 0] / B * 1e6


def hall_formula(n, p):
    top = p * MOB_H**2 - n * MOB_E**2
    return top / (const.e * (p * MOB_H + n * MOB_E) ** 2)


def react_diffuse(thick, D, ratio, rate, time, mobile, bound, held):
    # With held=True the variables are deviations from surface equilibrium.
    M = len(mobile)
    h = thick / M
    lap = (np.diag(-2.0 * np.ones(M)) + np.diag(np.ones(M - 1), 1)
           + np.diag(np.ones(M - 1), -1))
    lap[0, 0] = lap[-1, -1] = -3.0 if held else -1.0
    eye = np.eye(M)
    A = np.block([[D * lap / h**2 - rate * eye, rate / ratio * eye],
                  [rate * eye, -rate / ratio * eye]])
    end = expm(A * time) @ np.concatenate((mobile, bound))
    return end[:M], end[M:]


def slab_fill(D, time, thick):
    m = np.arange(1, 400, 2)
    return 1 - 8 / math.pi**2 * np.sum(
        np.exp(-(m * math.pi / thick) ** 2 * D * time) / m**2)


# Defect statistics: enumeration against binomial weights, and the slope law.
for levels in (CU, NATIVE):
    for mu in (0.03, 0.20, 0.32, 0.41):
        mean, variance = moments_enumerated(mu, T_ROOM, levels)
        assert abs(mean - charge_formula(mu, T_ROOM, levels)) < 1e-11
        d = 1e-5
        slope = (moments_enumerated(mu + d, T_ROOM, levels)[0]
                 - moments_enumerated(mu - d, T_ROOM, levels)[0]) / (2 * d)
        assert abs(slope - variance / (KB * T_ROOM)) < 1e-4

# Conversion threshold against the full neutrality solution.
kT = KB * T_ROOM
mu_i = GAP / 2 + kT / 2 * math.log(NV300 / NC300)
ni = math.sqrt(NC300 * NV300) * math.exp(-GAP / (2 * kT))
q_i = charge_formula(mu_i, T_ROOM, CU)
N_star = ND / q_i


def log_type(N):
    _, n, p = solve(T_ROOM, ND, [(N, CU)])
    return math.log(p / n)


N_star_full = brentq(log_type, 3e14, 2e15)
assert abs(N_star_full / N_star - 1) < 1e-6

# Hall-sign threshold against the Drude tensor, with a single hole mobility.
# Separate light and heavy holes lower the weak-field threshold in germanium.
b = MOB_E / MOB_H
q_hall = charge_formula(mu_i - kT * math.log(b), T_ROOM, CU)
N_hall = (ND + ni * (b - 1 / b)) / q_hall


def hall_at(N):
    _, n, p = solve(T_ROOM, ND, [(N, CU)])
    return hall_drude(n, p)


N_hall_full = brentq(hall_at, 5e14, 2e15)
assert abs(N_hall_full / N_hall - 1) < 1e-4
N_mid = (N_star + N_hall) / 2
_, n_mid, p_mid = solve(T_ROOM, ND, [(N_mid, CU)])
R_mid = hall_drude(n_mid, p_mid)
assert p_mid > n_mid and R_mid < 0
assert abs(R_mid / hall_formula(n_mid, p_mid) - 1) < 1e-4

# Same room-temperature hole density from copper, native defects or a mixture.
mu_control, n_control, p_control = solve(T_ROOM, ND, [])
mu_cu, n_cu, p_cu = solve(T_ROOM, ND, [(N_CU, CU)])
q_native = charge_formula(mu_cu, T_ROOM, NATIVE)
N_native = (ND + p_cu - n_cu) / q_native
_, _, p_native = solve(T_ROOM, ND, [(N_native, NATIVE)])
N_half = N_CU / 2
N_mix = (ND + p_cu - n_cu
         - N_half * charge_formula(mu_cu, T_ROOM, CU)) / q_native
mixture = [(N_half, CU), (N_mix, NATIVE)]
_, _, p_mixture = solve(T_ROOM, ND, mixture)
assert n_control > p_control and p_cu > n_cu
assert abs(p_native / p_cu - 1) < 1e-7
assert abs(p_mixture / p_cu - 1) < 1e-7


# Freeze-out formula against all charge states of each defect.
def cold_holes(N, levels, T):
    m = len(levels)
    weight_ratio = math.comb(4, m - 1) / math.comb(4, m)
    K = (NV300 * (T / 300) ** 1.5 * weight_ratio
         * math.exp(-levels[0] / (KB * T)))
    s = ND + K
    return 2 * K * (N - ND) / (s + math.sqrt(s**2 + 4 * K * (N - ND)))


p_cu_cold = solve(T_COLD, ND, [(N_CU, CU)])[2]
p_native_cold = solve(T_COLD, ND, [(N_native, NATIVE)])[2]
p_mix_cold = solve(T_COLD, ND, mixture)[2]
assert abs(p_cu_cold / cold_holes(N_CU, CU, T_COLD) - 1) < 1e-5
assert abs(p_native_cold / cold_holes(N_native, NATIVE, T_COLD) - 1) < 1e-5
p28 = solve(28, ND, [(N_CU, CU)])[2]
p32 = solve(32, ND, [(N_CU, CU)])[2]
activation = -(math.log(p28 / 28**1.5) - math.log(p32 / 32**1.5)) / (
    1 / (KB * 28) - 1 / (KB * 32))
assert abs(activation / CU[0] - 1) < 0.01

# Fast filling: finite-rate exchange against the local-equilibrium law.
M = 100
D_eff = D_INT / (1 + RATIO)
_, bound = react_diffuse(THICK, D_INT, RATIO, 500.0, 20.0,
                         -np.ones(M), -RATIO * np.ones(M), True)
fill_numeric = 1 + bound.mean() / RATIO
fill_20 = slab_fill(D_eff, 20.0, THICK)
assert abs(fill_numeric - fill_20) < 0.005
fill_time = THICK**2 / (math.pi**2 * D_eff)
fill_heat = slab_fill(D_eff, HEAT_TIME, THICK)

# A finite surface dose must spread to the predicted bulk concentration.
dose = N_CU * THICK / 2 * (1 + 1 / RATIO)
dose_results = []
for thick in (THICK, 2 * THICK):
    mobile = np.zeros(M)
    mobile[0] = mobile[-1] = dose / (thick / M)
    _, bound = react_diffuse(thick, D_INT, RATIO, 500.0, HEAT_TIME,
                             mobile, np.zeros(M), False)
    predicted = 2 * dose / thick / (1 + 1 / RATIO)
    assert np.max(np.abs(bound / predicted - 1)) < 1e-4
    dose_results.append(bound.mean())
monolayer = 2 / LATTICE**2

# Vacancy-limited filling and its converted skin, with interstitial copper held
# at its final density and its donor charge left out.
sites = 8 / LATTICE**3
D_slow = D_SELF * sites / (CORR * N_CU)
slow_time = THICK**2 / (math.pi**2 * D_slow)
slow_fill = slab_fill(D_slow, HEAT_TIME, THICK)
skin = 2 * math.sqrt(D_slow * HEAT_TIME) * erfcinv(N_star / N_CU)
trap_ratio = 200.0
_, bound = react_diffuse(THICK, D_slow * (1 + trap_ratio), trap_ratio,
                         1000.0, HEAT_TIME, np.zeros(M),
                         -trap_ratio * np.ones(M), True)
profile = 1 + bound / trap_ratio
x = (np.arange(M) + 0.5) * THICK / M
skin_numeric = np.interp(N_star / N_CU, profile[:M // 2][::-1],
                         x[:M // 2][::-1])
assert abs(skin_numeric / skin - 1) < 0.03
assert abs(profile.mean() - slow_fill) < 0.01
assert profile[M // 2] * N_CU < N_star

# Lattice counting against the dilute-vacancy exponential.
count_sites, reduced_energy = 10**6, 6.0
count = np.arange(10000)
log_weight = (gammaln(count_sites + 1) - gammaln(count + 1)
              - gammaln(count_sites - count + 1) - reduced_energy * count)
fraction = count[np.argmax(log_weight)] / count_sites
assert abs(fraction / math.exp(-reduced_energy) - 1) < 0.005
G_needed = KB * T_HEAT * math.log(sites / N_native)


# Neglected effects for the example's own numbers.
def fermi_density(density_states, eta):
    integral = quad(lambda y: math.sqrt(y) / (1 + math.exp(y - eta)),
                    0, 60, epsabs=1e-14, epsrel=1e-10)[0]
    return density_states * 2 / math.sqrt(math.pi) * integral


fd_error = max(
    abs(fermi_density(NC300, (mu_control - GAP) / kT) / n_control - 1),
    abs(fermi_density(NV300, -mu_cu / kT) / p_cu - 1))
assert fd_error < 1e-3
neutral_donors = 2 * n_control / NC300 * math.exp(0.012 / kT)
N_low = ND / charge_formula(mu_i, T_ROOM, (CU[0], CU[1] - 0.02, CU[2]))
N_high = ND / charge_formula(mu_i, T_ROOM, (CU[0], CU[1] + 0.02, CU[2]))
N_equal = ND / charge_formula(mu_i, T_ROOM, CU, (1, 1, 1, 1))
p_residual = solve(T_ROOM, ND + N_CU / RATIO, [(N_CU, CU)])[2]
ni_hot = math.sqrt(np.prod(carriers(GAP / 2, T_HEAT)))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Gap", GAP, "eV")
print("Copper levels:", ", ".join(f"{v:.2f}" for v in CU), "eV")
print("Native model levels:", ", ".join(f"{v:.2f}" for v in NATIVE), "eV")
show("Nc at 300 K", NC300, "cm^-3")
show("Nv at 300 K", NV300, "cm^-3")
show("Donors", ND, "cm^-3")
show("Substitutional copper", N_CU, "cm^-3")
show("Electron mobility", MOB_E, "cm2/Vs")
show("Hole mobility", MOB_H, "cm2/Vs")
show("Intrinsic density, 300 K", ni, "cm^-3")
show("Intrinsic Fermi level", mu_i, "eV")
show("Copper mean charge there", q_i, "electrons")
show("Copper threshold for p=n", N_star, "cm^-3")
show("Copper threshold, Hall sign", N_hall, "cm^-3")
show("Intermediate copper density", N_mid, "cm^-3")
show("Intermediate n", n_mid, "cm^-3")
show("Intermediate p", p_mid, "cm^-3")
show("Intermediate Hall coefficient", R_mid, "cm^3/C")
show("Copper-free control n", n_control, "cm^-3")
show("Copper sample p, 300 K", p_cu, "cm^-3")
show("Copper sample Fermi level", mu_cu, "eV")
show("Native density for same p", N_native, "cm^-3")
show("Mixture: copper density", N_half, "cm^-3")
show("Mixture: native density", N_mix, "cm^-3")
show("Copper sample p, 77 K", p_cu_cold, "cm^-3")
show("Native sample p, 77 K", p_native_cold, "cm^-3")
show("Mixture p, 77 K", p_mix_cold, "cm^-3")
show("Copper slope energy, 28-32 K", activation, "eV")
show("Wafer thickness", THICK * 10, "mm")
show("Heating temperature", T_HEAT, "K")
show("Heating time", HEAT_TIME, "s")
show("Interstitial diffusivity", D_INT, "cm2/s")
show("Substitutional/interstitial ratio", RATIO, "(ratio)")
show("Effective diffusivity", D_eff, "cm2/s")
show("Fast filling time constant", fill_time, "s")
show("Fast unfilled fraction after heating", 1 - fill_heat, "(fraction)")
show("Copper dose per face", dose, "cm^-2")
show("Dose / (100) monolayer", dose / monolayer, "(fraction)")
show("Same dose, double thickness: copper", dose_results[1], "cm^-3")
show("Vacancy free energy needed", G_needed, "eV")
show("Self-diffusivity input", D_SELF, "cm2/s")
show("Self-diffusion correlation factor", CORR, "(factor)")
show("Vacancy-limited diffusivity", D_slow, "cm2/s")
show("Vacancy-limited time constant", slow_time, "s")
show("Vacancy-limited mean filling", slow_fill, "(fraction)")
show("Vacancy-limited p skin", skin * 1e4, "um")
show("p with residual interstitial donors", p_residual, "cm^-3")
show("Threshold, second level -0.02 eV", N_low, "cm^-3")
show("Threshold, second level +0.02 eV", N_high, "cm^-3")
show("Threshold, equal state weights", N_equal, "cm^-3")
show("Neutral donor fraction, control", neutral_donors, "(fraction)")
show("Largest Fermi-statistics error", fd_error, "(fraction)")
show("Intrinsic density at heating T, gap not narrowed", ni_hot, "cm^-3")
show("Copper path in 1 s at heating T", math.sqrt(D_eff) * 1e4, "um")
show("Copper path in 1000 s at heating T",
     math.sqrt(D_eff * 1000) * 1e4, "um")
print("all good")
```

Running it gives:

```
Gap: 0.66 eV
Copper levels: 0.04, 0.33, 0.40 eV
Native model levels: 0.10, 0.30 eV
Nc at 300 K: 1e+19 cm^-3
Nv at 300 K: 5e+18 cm^-3
Donors: 1e+15 cm^-3
Substitutional copper: 2e+15 cm^-3
Electron mobility: 3900 cm2/Vs
Hole mobility: 1900 cm2/Vs
Intrinsic density, 300 K: 2.022e+13 cm^-3
Intrinsic Fermi level: 0.321 eV
Copper mean charge there: 1.327 electrons
Copper threshold for p=n: 7.538e+14 cm^-3
Copper threshold, Hall sign: 8.679e+14 cm^-3
Intermediate copper density: 8.108e+14 cm^-3
Intermediate n: 1.414e+13 cm^-3
Intermediate p: 2.891e+13 cm^-3
Intermediate Hall coefficient: -5.705e+04 cm^3/C
Copper-free control n: 1e+15 cm^-3
Copper sample p, 300 K: 1.018e+15 cm^-3
Copper sample Fermi level: 0.2197 eV
Native density for same p: 2.024e+15 cm^-3
Mixture: copper density: 1e+15 cm^-3
Mixture: native density: 1.012e+15 cm^-3
Copper sample p, 77 K: 5.956e+14 cm^-3
Native sample p, 77 K: 1.265e+11 cm^-3
Mixture p, 77 K: 9.308e+12 cm^-3
Copper slope energy, 28-32 K: 0.04 eV
Wafer thickness: 0.5 mm
Heating temperature: 973 K
Heating time: 600 s
Interstitial diffusivity: 0.0001 cm2/s
Substitutional/interstitial ratio: 9 (ratio)
Effective diffusivity: 1e-05 cm2/s
Fast filling time constant: 25.33 s
Fast unfilled fraction after heating: 4.184e-11 (fraction)
Copper dose per face: 5.556e+13 cm^-2
Dose / (100) monolayer: 0.08899 (fraction)
Same dose, double thickness: copper: 1e+15 cm^-3
Vacancy free energy needed: 1.417 eV
Self-diffusivity input: 2e-15 cm2/s
Self-diffusion correlation factor: 0.5 (factor)
Vacancy-limited diffusivity: 8.824e-08 cm2/s
Vacancy-limited time constant: 2871 s
Vacancy-limited mean filling: 0.3284 (fraction)
Vacancy-limited p skin: 90.93 um
p with residual interstitial donors: 8.008e+14 cm^-3
Threshold, second level -0.02 eV: 6.604e+14 cm^-3
Threshold, second level +0.02 eV: 8.457e+14 cm^-3
Threshold, equal state weights: 6.922e+14 cm^-3
Neutral donor fraction, control: 0.0003183 (fraction)
Largest Fermi-statistics error: 7.195e-05 (fraction)
Intrinsic density at heating T, gap not narrowed: 8.067e+17 cm^-3
Copper path in 1 s at heating T: 31.62 um
Copper path in 1000 s at heating T: 1000 um
all good
```
